# Chadi-Cohen special points for the face-centred cubic lattice

**The problem.** Band energies, charge densities and many other quantities in a crystal require the average of a function $f(\mathbf k)$ over the Brillouin zone. We want to replace the average by a weighted sum over very few wave vectors, and to know precisely which parts of $f$ such a sum gets wrong.

The lattice is face-centred cubic with cubic lattice constant $a$. Its vectors are
$$\mathbf R=\frac a2\,(n_1,n_2,n_3),\qquad n_i\ \text{integers},\quad n_1+n_2+n_3\ \text{even}.$$
Wave vectors are given by their components $(k_x,k_y,k_z)$ in units of $2\pi/a$, so the phase $\mathbf k\cdot\mathbf R$ equals $\pi(n_1k_x+n_2k_y+n_3k_z)$. In these units the reciprocal lattice vectors $\mathbf G$ have integer components that are all even or all odd.

The function $f$ is real, has the period of the reciprocal lattice, and is invariant under the 48 operations $T$ of the cubic point group, which permute the components and change their signs. Its Fourier coefficients are absolutely summable, so its series may be regrouped freely. Angle brackets $\langle\cdots\rangle$ denote the average over the zone.

## (a) Expand $f$ in symmetrized functions

*Show that $f$ needs one coefficient for each set of symmetry-related lattice vectors, and find its zone average.*

**Solution.** Periodicity gives
$$f(\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}\,e^{i\mathbf k\cdot\mathbf R},\qquad f_{\mathbf R}=\langle f(\mathbf k)e^{-i\mathbf k\cdot\mathbf R}\rangle .$$
A point operation preserves scalar products, so $\mathbf k\cdot T\mathbf R=(T^{-1}\mathbf k)\cdot\mathbf R$. Put $\mathbf k'=T^{-1}\mathbf k$. The average is unchanged by this substitution, and $f(T\mathbf k')=f(\mathbf k')$. Therefore
$$f_{T\mathbf R}=\langle f(\mathbf k)e^{-i(T^{-1}\mathbf k)\cdot\mathbf R}\rangle=\langle f(\mathbf k')e^{-i\mathbf k'\cdot\mathbf R}\rangle=f_{\mathbf R}.$$

The coefficient is constant on a *star*, the set of distinct vectors obtained from one $\mathbf R$ by all operations. Let star $m$ have $N_m$ members and common coefficient $f_m$, and define the star function
$$A_m(\mathbf k)=\sum_{\mathbf R\in m}e^{i\mathbf k\cdot\mathbf R}.$$
Then, with $m=0$ reserved for $\mathbf R=0$,
$$f(\mathbf k)=f_0+\sum_{m\ge1}f_mA_m(\mathbf k).$$
Each star contains $-\mathbf R$ along with $\mathbf R$, so $A_m$ is real.

Since $\langle e^{i\mathbf k\cdot(\mathbf R-\mathbf R')}\rangle$ is 1 for $\mathbf R=\mathbf R'$ and 0 otherwise, and different stars share no vector,
$$\langle A_m\rangle=0\ (m\ge1),\qquad \langle A_mA_{m'}\rangle=N_m\delta_{mm'}.$$
The first relation gives $\langle f\rangle=f_0$. The zone average is the part of $f$ that does not vary with $\mathbf k$, and a good sampling rule must cancel the varying parts.

## (b) State the conditions on points and weights

*Find the error of a rule with points $\mathbf k_i$ and weights $w_i$, where $\sum_iw_i=1$.*

**Solution.** Insert the star expansion into the rule:
$$\sum_iw_if(\mathbf k_i)=f_0\sum_iw_i+\sum_{m\ge1}f_m\sum_iw_iA_m(\mathbf k_i).$$
The first term is $\langle f\rangle$, so
$$\sum_iw_if(\mathbf k_i)-\langle f\rangle=\sum_{m\ge1}f_mS_m,\qquad S_m=\sum_iw_iA_m(\mathbf k_i).$$

The Chadi-Cohen conditions are $S_m=0$ for as many of the shortest stars as possible. The preference for short stars rests on the decay of $f_m$ with $|\mathbf R|$. If $f$ is smooth, repeated integration by parts in the formula for $f_{\mathbf R}$ shows that the coefficients eventually fall faster than any power of $1/|\mathbf R|$.

## (c) Can one point satisfy three conditions?

*Test a single point against the three shortest stars, generated by $n=(1,1,0)$, $(2,0,0)$ and $(2,1,1)$.*

**Solution.** Write $p=\cos\pi k_x$, $q=\cos\pi k_y$, $r=\cos\pi k_z$. Summing over the signs of a component $n_i$ turns exponentials into cosines. The vectors $(\pm1,\pm1,0)$ contribute $4pq$, and the other two orientations follow by permutation:
$$A_{110}=4(pq+qr+rp).$$
The vectors $(\pm2,0,0)$ contribute $2\cos2\pi k_x=2(2p^2-1)$, so
$$A_{200}=4(p^2+q^2+r^2)-6.$$
The vectors $(\pm2,\pm1,\pm1)$ contribute $8(2p^2-1)qr$, so
$$\begin{aligned}A_{211}&=8[(2p^2-1)qr+(2q^2-1)rp+(2r^2-1)pq]\\&=8[2pqr(p+q+r)-(pq+qr+rp)].\end{aligned}$$

Suppose all three vanish. The first two give $pq+qr+rp=0$ and $p^2+q^2+r^2=3/2$, hence
$$(p+q+r)^2=\tfrac32+2\cdot0=\tfrac32 .$$
The sum $p+q+r$ is therefore not zero, and $A_{211}=0$ requires $pqr=0$. Let $r=0$; the other choices are equivalent. Then $pq=0$, so one of $p,q$ also vanishes and the square of the other is $3/2$. A cosine of a real angle cannot exceed 1, so no single point works.

Two conditions can be met. They leave one of three coordinates free, and we use it to make $|A_{211}|$ as small as possible. Adding $\mathbf G=(1,1,1)$ reverses the signs of $p,q,r$, so we may take $p+q+r=+\sqrt{3/2}$; then $A_{211}=16\sqrt{3/2}\,pqr$. Since no cosine exceeds 1, $(1-p)(1-q)(1-r)=1-\sqrt{3/2}-pqr\ge0$, so $pqr\le1-\sqrt{3/2}<0$. Hence $|pqr|$ is smallest when one cosine equals 1. We take $k_z=0$, so $r=1$. With $s=p+q$, the first condition gives $pq=-s$, and the second gives $p^2+q^2=1/2$. Thus
$$s^2-2pq=s^2+2s=\tfrac12,\qquad s=-1+\sqrt{3/2}.$$
The other root lies below $-2$ and cannot be a sum of two cosines. Solving for $p$ and $q$ gives the mean-value point $(0.6223,0.2953,0)$. There
$$A_{211}=16pqr(p+q+r)=-16s(1+s)=-4.404 ,$$
so its rule first fails at the third star.

## (d) Build a larger set from two generators

*Given two points $\mathbf k_a$ and $\mathbf k_b$, evaluate the average of $A_m(\mathbf k_a+T\mathbf k_b)$ over all operations $T$.*

**Solution.** From the definition of the star function,
$$\frac1{48}\sum_TA_m(\mathbf k_a+T\mathbf k_b)=\sum_{\mathbf R\in m}e^{i\mathbf k_a\cdot\mathbf R}\left[\frac1{48}\sum_Te^{i\mathbf k_b\cdot T^{-1}\mathbf R}\right].$$
As $T$ runs through the group, $T^{-1}\mathbf R$ visits every member of the star equally often, namely $48/N_m$ times. The bracket is therefore $A_m(\mathbf k_b)/N_m$, whichever member $\mathbf R$ we started from. It comes out of the sum:
$$\frac1{48}\sum_TA_m(\mathbf k_a+T\mathbf k_b)=\frac{A_m(\mathbf k_a)A_m(\mathbf k_b)}{N_m}.$$

The left side is $S_m$ for the set $\{\mathbf k_a+T\mathbf k_b\}$ with equal weights. It vanishes if *either* generator makes $A_m$ vanish. Two generators with complementary zeros thus combine their successes.

## (e) Choose the generators and find the first failing shell

*Use $\mathbf k_a=(\tfrac12,\tfrac12,\tfrac12)$ and $\mathbf k_b=(\tfrac14,\tfrac14,\tfrac14)$. Which stars survive?*

**Solution.** Both points have three equal components, $\mathbf k=(\kappa,\kappa,\kappa)$. A star is closed under separate sign changes of $n_1,n_2,n_3$, so each phase factor may be replaced by its average over the eight sign choices:
$$\frac18\sum_{\sigma_i=\pm1}e^{i\pi\kappa(\sigma_1n_1+\sigma_2n_2+\sigma_3n_3)}=\prod_{i=1}^3\cos(\pi\kappa n_i).$$
This product is the same for every permutation of the $n_i$, hence for every member of the star, and
$$A_m(\kappa,\kappa,\kappa)=N_m\prod_{i=1}^3\cos(\pi\kappa n_i).$$

For $\kappa=\tfrac12$ a factor $\cos(\pi n_i/2)$ vanishes when $n_i$ is odd. The first generator thus removes every star with an odd component, including $(1,1,0)$, but leaves $(2,0,0)$. For $\kappa=\tfrac14$ a factor $\cos(\pi n_i/4)$ vanishes when $n_i$ is even but not divisible by 4. The second generator removes every star with such a component, including $(2,0,0)$.

A star survives both if and only if all three components are divisible by 4. Write $n_i=4l_i$. Then $\cos(\pi n_i/2)=\cos2\pi l_i=1$ and $\cos(\pi n_i/4)=\cos\pi l_i=(-1)^{l_i}$. The result of (d) gives
$$S_m=\begin{cases}N_m(-1)^{l_1+l_2+l_3},&n_i=4l_i\ \text{for all }i,\\0,&\text{otherwise.}\end{cases}$$

The shortest nonzero survivor is $(4,0,0)$, at $|\mathbf R|=2a$, with six members and $S_{400}=-6$. The shorter stars are $(1,1,0)$, $(2,0,0)$, $(2,1,1)$, $(2,2,0)$, $(3,1,0)$, $(2,2,2)$ and $(3,2,1)$. They lie at seven different distances, so the first failing shell is the eighth. Farther out, shells and stars must be distinguished: $(3,3,0)$ and $(4,1,1)$ have the same length but are not related by symmetry, so each needs its own condition.

## (f) Reduce the set to inequivalent points

*Find the inequivalent points in the generated set, and their weights.*

**Solution.** The 48 vectors $T\mathbf k_b$ are the eight vectors $(\pm\frac14,\pm\frac14,\pm\frac14)$, each occurring six times. The generated set is therefore eight equally weighted points with components $\frac12\pm\frac14$. Two points are equivalent for $f$ if a reciprocal lattice vector and a point operation connect them. Subtracting $\mathbf G=(1,1,1)$ where useful, we obtain:

- $(\frac14,\frac14,\frac14)$ stays as it is: one point.
- $(\frac34,\frac34,\frac34)-\mathbf G=-(\frac14,\frac14,\frac14)$, equivalent to the previous point: one point.
- $(\frac34,\frac14,\frac14)$ and its permutations: three points.
- $(\frac34,\frac34,\frac14)-\mathbf G=(-\frac14,-\frac14,-\frac34)$ and its permutations, equivalent to $(\frac34,\frac14,\frac14)$: three points.

The multiplicities are 2 and 6 out of 8. Hence
$$\boxed{\langle f\rangle\approx\tfrac34\,f(\tfrac34,\tfrac14,\tfrac14)+\tfrac14\,f(\tfrac14,\tfrac14,\tfrac14)}$$

The star functions at the two points confirm the cancellation:

| $n$ | $A_m(\frac34,\frac14,\frac14)$ | $A_m(\frac14,\frac14,\frac14)$ | $S_m$ |
|---|---|---|---|
| (1,1,0) | −2 | 6 | 0 |
| (3,1,0) | 4 | −12 | 0 |
| (4,0,0) | −6 | −6 | −6 |

For the other five stars before $(4,0,0)$, both values vanish separately. The first row also shows that the two classes are inequivalent, since $A_{110}$ differs between them. With the points fixed, it determines the weights: $-2w_1+6w_2=0$ and $w_1+w_2=1$ give $w_1=\frac34$, $w_2=\frac14$. The last row shows that no other weights of unit sum could repair the $(4,0,0)$ star at these points. We have not shown that no other pair of points could do better.

## (g) Write the complete error and state when the rule fails

*Express the error through Fourier coefficients. What happens if $f$ lacks cubic symmetry, or has a jump?*

**Solution.** Put $S_m$ from (e) into the error from (b), and write each star as a sum over its members:
$$\tfrac34f(\tfrac34,\tfrac14,\tfrac14)+\tfrac14f(\tfrac14,\tfrac14,\tfrac14)-\langle f\rangle=\sum_{\mathbf l\ne0}(-1)^{l_1+l_2+l_3}f_{4\mathbf l}.$$
Here $f_{4\mathbf l}$ is the coefficient for $n=4\mathbf l$. The contribution of the shortest star is $-6f_{400}$.

This is the error of a uniform grid. Consider all points whose components are odd multiples of $\frac14$; they form a simple cubic grid of spacing $\frac12$, displaced from the origin. A cube of edge 2 contains $4^3=64$ of them and two primitive reciprocal cells, so there are 32 distinct points per cell. Modulo 2, each component is $\pm\frac14$ or $\pm\frac34$. Adding a vector $(\pm1,\pm1,\pm1)$ with suitable signs exchanges the magnitudes $\frac14$ and $\frac34$ in all components, so at most one component need have magnitude $\frac34$. That leaves 8 points of type $(\frac14,\frac14,\frac14)$ and $3\times8=24$ of type $(\frac34,\frac14,\frac14)$. Their shares, $8/32$ and $24/32$, are the weights found above.

**Lower symmetry.** Take $f=\cos\pi k_x\cos\pi k_y$, whose zone average is zero. It singles out the $z$ axis, and the two-point rule gives
$$\tfrac34\left(-\tfrac12\right)+\tfrac14\left(\tfrac12\right)=-\tfrac14 .$$
The remedy is to average over all 32 points, which gives zero here. In general this is the same as first averaging $f$ over the 48 operations, which leaves $\langle f\rangle$ unchanged, and then using the two points. In a distorted crystal, or for a quantity tied to a direction or position, such as the charge in one particular bond, the reduced set must follow the symmetry that remains.

**Discontinuities.** At zero temperature the occupation of a partly filled band jumps from 1 to 0 at the Fermi surface. An absolutely summable Fourier series represents a continuous function, so the assumption behind our error formula fails. The practical limitation is plain: for one band with cubic symmetry, the two-point estimate of the occupied fraction can take only the values $0,\frac14,\frac34,1$. Filled bands separated by a gap from the empty ones avoid this jump. The favourable quantity is then the sum over all filled bands, since a single band can still have a kink where it touches another filled band, and the coefficients decay more slowly as the gap shrinks (see (h)).

## (h) Apply the rule to a filled band

*Consider a zincblende network with one orbital per site, site energies $\pm\Delta$ and nearest-neighbour hopping $t$. Find the mean energy of the lower band for $\Delta=2$ eV and $t=1$ eV, and account for the error.*

**Solution.** These are round model parameters and represent no particular material. Let $\boldsymbol\delta_j$ be the four bond vectors, $\frac a4(1,1,1)$, $\frac a4(1,-1,-1)$, $\frac a4(-1,1,-1)$ and $\frac a4(-1,-1,1)$. The Hamiltonian is
$$H(\mathbf k)=\begin{pmatrix}\Delta&tg\\tg^*&-\Delta\end{pmatrix},\qquad g(\mathbf k)=\sum_{j=1}^4e^{i\mathbf k\cdot\boldsymbol\delta_j}.$$
Its trace is zero and its determinant is $-\Delta^2-t^2|g|^2$, so the eigenvalues are $\pm\sqrt{\Delta^2+t^2|g|^2}$. In $|g|^2=\sum_{jj'}e^{i\mathbf k\cdot(\boldsymbol\delta_j-\boldsymbol\delta_{j'})}$ the four terms with $j=j'$ give 4. The other twelve differences are the members of the $(1,1,0)$ star; for example, the first two bonds differ by $\frac a2(0,1,1)$. Thus
$$f(\mathbf k)=-\sqrt{\Delta^2+t^2[4+A_{110}(\mathbf k)]}.$$
This band has full cubic symmetry even though the two kinds of site differ. It is smooth because the quantity under the root is at least $\Delta^2>0$. If $\Delta=0$, the root is no longer smooth where $g=0$, and the decay argument of (b) does not apply.

With $A_{110}=-2$ and $6$ from the table,
$$f(\tfrac34,\tfrac14,\tfrac14)=-\sqrt6=-2.4495\ \text{eV},\qquad f(\tfrac14,\tfrac14,\tfrac14)=-\sqrt{14}=-3.7417\ \text{eV}.$$
The two-point average is
$$\tfrac34(-2.4495)+\tfrac14(-3.7417)=-2.7725\ \text{eV}.$$
A dense grid gives $-2.7694$ eV. The rule is too low by 3.17 meV, about 0.11% of the magnitude of the average.

The Fourier coefficients of the band, computed on the dense grid, explain this difference through the formula in (g):

- $(4,0,0)$: $-6\times0.5393=-3.236$ meV.
- $(4,4,0)$: $+12\times0.0076=+0.091$ meV.
- $(4,4,4)$: $-8\times0.0042=-0.033$ meV.
- $(8,0,0)$: $+6\times0.0023=+0.014$ meV.

The products use unrounded coefficients. These four terms add to $-3.164$ meV; including more distant stars brings the sum to $-3.168$ meV, in agreement with the observed error. Here the first failing star carries nearly all of it. This accuracy belongs to the wide gap chosen. With $t=1$ eV kept, the two-point error grows to about 17 meV (0.8%) at $\Delta=1$ eV and 35 meV (1.9%) at $\Delta=0.5$ eV, and it is then only about 7 and 5 times smaller than that of the mean-value point.

For comparison, the mean-value point has $A_{110}=0$ and gives $-\sqrt8=-2.8284$ eV, an error of $-59$ meV relative to the dense grid. The zone centre has $A_{110}=12$ and gives $-\sqrt{20}=-4.4721$ eV, an error of $-1.70$ eV. In this model the error of the two-point rule is about 19 times smaller than that of the mean-value point, which is not one of its two points. The numerical check checks the star identities, the folding of the points and this error balance numerically.

## Computed results

```
k in units of 2pi/a; lattice vectors R = (a/2) n
special point [0.75 0.25 0.25], weight 0.75, orbit 24 points
special point [0.25 0.25 0.25], weight 0.25, orbit 8 points
star n | members | |R|/a | A(1/2,1/2,1/2) | A(1/4,1/4,1/4) | A(3/4,1/4,1/4) | S
(1, 1, 0)  12 0.7071    0.00    6.00   -2.00    0.00
(2, 0, 0)   6 1.0000   -6.00    0.00    0.00    0.00
(2, 1, 1)  24 1.2247    0.00    0.00    0.00    0.00
(2, 2, 0)  12 1.4142   12.00    0.00    0.00    0.00
(3, 1, 0)  24 1.5811    0.00  -12.00    4.00    0.00
(2, 2, 2)   8 1.7321   -8.00    0.00    0.00    0.00
(3, 2, 1)  48 1.8708    0.00    0.00    0.00    0.00
(4, 0, 0)   6 2.0000    6.00   -6.00   -6.00   -6.00
failing stars up to |n|^2 = 100: [(4, 0, 0), (4, 4, 0), (4, 4, 4), (8, 0, 0), (8, 4, 0), (8, 4, 4)]
first distance with two stars: |n|^2 = 18 [(3, 3, 0), (4, 1, 1)]
mean-value point: (0.6223, 0.2953, 0)
A_211 at mean-value point: -4.4041
grid minimum of |A_110|+|A_200|+|A_211|: 1.7151
cos(pi kx)cos(pi ky): two-point average -0.2500, 32-point average 0.0000, exact 0.0000
model: delta = 2.0 eV, hopping = 1.0 eV
band at (3/4,1/4,1/4): -2.449490 eV
band at (1/4,1/4,1/4): -3.741657 eV
two-point average: -2.772532 eV
dense-grid average (40^3 grid): -2.769364 eV
two-point error: -3.1680 meV
sum over all failing stars: -3.1680 meV
star (4, 0, 0): coefficient 0.53926 meV, error term -3.23557 meV
star (4, 4, 0): coefficient 0.00762 meV, error term 0.09140 meV
star (4, 4, 4): coefficient 0.00418 meV, error term -0.03346 meV
star (8, 0, 0): coefficient 0.00230 meV, error term 0.01380 meV
mean-value point: band -2.828427 eV, error -59.063 meV
Gamma only: band -4.472136 eV, error -1702.8 meV
largest misfit of star series, |n|^2 <= 196: 2.8e-08 eV
```
